\section*{Metal–monolayer coincidence cells: area, principal strain and symmetry removal}

\section{Two hundred and sixteen matches, ten interfaces}

Take a hexagonal monolayer with lattice constant $a_A=3.16$ \AA{} and a hexagonal metal surface with $a_B=2.88$ \AA. Allow common cells of up to $150$ \AA$^2$ and logarithmic strains of up to $0.05$. There are then 216 linear maps of the monolayer lattice, rotations and reflections included, that give it a common period with the metal. For a monolayer of the MoS$_2$ type on an fcc(111) surface they amount to 10 distinct interfaces. If the symmetry of the bare lattices is used instead of that of the crystals, 5 remain, and half of the distinct structures drop out of the list.

The lattice constants are rough values typical of MoS$_2$ on Au(111). The metal is held fixed and the monolayer is deformed homogeneously to fit it. Vertical spacing, lateral shift and internal relaxation are left to the electronic calculation.

\section{One cell by hand}

Let the columns of $A$ and $B$ be lattice vectors of equal length at $120^\circ$. A vector with integer coordinates $(x,y)$ then has length $a\sqrt{x^2-xy+y^2}$. The free cell areas are $\omega_A=8.648$ and $\omega_B=7.183$ \AA$^2$.

We look for a common cell of $m=3$ monolayer cells and $n=4$ metal cells, with strain limit $0.06$. The monolayer has four sublattices of index 3, with column bases
\begin{equation}
\begin{pmatrix}3&0\\0&1\end{pmatrix},\quad
\begin{pmatrix}1&0\\0&3\end{pmatrix},\quad
\begin{pmatrix}1&0\\1&3\end{pmatrix},\quad
\begin{pmatrix}1&0\\2&3\end{pmatrix}.
\end{equation}
The first three contain the short vectors $(0,1)$, $(1,0)$ and $(1,1)$. Threefold rotations carry them into one another, so one of them is enough. Its shortest vector measures $3.16$ \AA, and its image must measure between $3.16\,e^{-0.06}=2.98$ and $3.16\,e^{0.06}=3.36$ \AA. Metal lattice vectors have lengths $2.88, 4.99, 5.76,\dots$ \AA, so there is no image and these sublattices drop out.

The fourth has the shorter basis
\begin{equation}
M=\begin{pmatrix}2&-1\\1&1\end{pmatrix},
\end{equation}
because $(2,1)=2(1,2)-(0,3)$ and $(-1,1)=-(1,2)+(0,3)$. Both columns have length $\sqrt3\,a_A=5.47$ \AA{} and enclose $120^\circ$. The allowed images lie between $5.15$ and $5.81$ \AA. Six metal vectors qualify, each twice a shortest vector, which gives 36 ordered pairs.

Parallel and antiparallel pairs span no cell. Pairs at $60^\circ$ turn the long diagonal of the rhombus into the short one and the reverse. Apart from the overall scale this stretches the perpendicular diagonals by $\sqrt3$ and $1/\sqrt3$, far too much. Pairs at $120^\circ$ remain: six choices for the first vector and two for the second, hence 12 matches. One of them has $N=2I$, with $I$ the unit matrix, and
\begin{equation}
T=NM^{-1}=2\cdot\frac13\begin{pmatrix}1&1\\-1&2\end{pmatrix}
=\frac13\begin{pmatrix}2&2\\-2&4\end{pmatrix}.
\end{equation}
All lengths are scaled by $2a_B/(\sqrt3a_A)=5.76/5.473=1.052$, so the logarithmic strain is $0.051$. This cell is just outside the limit $0.05$ of the opening search. A sharp cutoff can remove a small cell by a margin finer than the accuracy of the lattice constants.

\section{A match is a rational matrix}

In general let $M$ and $N$ be integer matrices whose columns give the common cell in monolayer and metal coordinates. The deformation $F$ must carry one cell onto the other:
\begin{equation}
FAM=BN\quad\Rightarrow\quad F=BTA^{-1},\qquad T=NM^{-1}.
\label{F}
\end{equation}
Another basis of the same cell replaces $(M,N)$ by $(MQ,NQ)$ with $\det Q=\pm1$, and a larger repeated cell does so with $|\det Q|>1$. In both cases
\begin{equation}
(NQ)(MQ)^{-1}=NQQ^{-1}M^{-1}=T .
\end{equation}
The matrix $T$ therefore labels the match without regard to basis or repetition.

The smallest cell follows from $T$. Write $T=K/d$ with $K$ an integer matrix, $d>0$, and no common factor of $d$ and all entries of $K$. The common cell consists of the integer vectors $x$ for which $Kx$ is divisible by $d$. By the Smith normal form, $K=P\,\mathrm{diag}(k_1,k_2)\,Q$, where $P,Q$ are integer matrices of determinant $\pm1$ and $k_1$ is the greatest common divisor of the entries. With $y=Qx$ the condition becomes $d\mid k_1y_1$ and $d\mid k_2y_2$. Since $k_1$ has no factor in common with $d$, $y_1$ is a multiple of $d$, while $y_2$ is a multiple of $d/\gcd(d,k_2)$. The index is the product of these two steps. Also $\gcd(d,k_2)=\gcd(d,k_1k_2)=\gcd(d,\det K)$, so
\begin{equation}
m=\frac{d^2}{\gcd(d,\det K)},\qquad
n=m|\det T|=\frac{|\det K|}{\gcd(d,\det K)} .
\label{mn}
\end{equation}
In the hand example $d=3$ and $\det K=8+4=12$, which gives $m=9/3=3$ and $n=12/3=4$. A pair $(M,N)$ with larger determinants than (\ref{mn}) is a repeated cell and is discarded; the opening search, which tries only one sublattice from each set related by monolayer symmetry, discards 12 of them.

\section{A complete search with reduced bases}

Integer column operations bring any sublattice of index $m$ to the Hermite form with columns $(a,b)$ and $(0,c)$, where $ac=m$ and $0\le b<c$. Each divisor $c$ of $m$ allows $c$ values of $b$, so the number of sublattices is the sum of the divisors of $m$. For $m=13$ it is $1+13=14$. Monolayer symmetry leaves 4 representatives.

Hermite columns can be long and oblique. Gauss reduction shortens them: order the vectors so that $|a_1|\le|a_2|$, subtract from $a_2$ the integer multiple of $a_1$ nearest to $a_1\!\cdot a_2/|a_1|^2$, and repeat until that integer is zero. Then $|a_1\!\cdot a_2|\le\frac12|a_1|^2$, and the cell area satisfies
\begin{align}
(m\omega_A)^2&=|a_1|^2|a_2|^2-(a_1\!\cdot a_2)^2
\ge|a_1|^2|a_2|^2-\tfrac14|a_1|^4\nonumber\\
&\ge\tfrac34|a_1|^2|a_2|^2 ,
\end{align}
where the last step uses $|a_1|\le|a_2|$. Hence $|a_1||a_2|\le(2/\sqrt3)\,m\omega_A$.

Let $s_1\ge s_2$ be the singular values of $F$, that is, the principal stretches. We rank by
\begin{equation}
\eta=\max(|\ln s_1|,|\ln s_2|).
\end{equation}
If the metal were strained instead, $F^{-1}$ would replace $F$ and both logarithms would change sign. So $\eta$ does not depend on which layer yields. The area does: it is $n\omega_B$ with the metal held and $m\omega_A$ with the monolayer held.

Every vector obeys $s_2|a_i|\le|Fa_i|\le s_1|a_i|$. Under the limit $\eta\le\eta_{\max}$ the image of $a_i$ is thus a metal lattice vector in the ring from $e^{-\eta_{\max}}|a_i|$ to $e^{\eta_{\max}}|a_i|$. Trying all pairs from the two rings misses nothing. A large ring holds about $2\pi|a_i|^2\sinh(2\eta_{\max})/\omega_B$ vectors, its area divided by $\omega_B$; for small rings the count can differ widely from this. The number of pairs thus grows as $(|a_1||a_2|)^2$, which reduction limits to at most $\frac43(m\omega_A)^2$, a bound reached by hexagonal sublattices. Over the 14 sublattices of index 13, with $\eta_{\max}=0.05$, the Hermite bases require 76032 pairs and the reduced bases 720.

The range of $m$ is finite as well. From $|\det F|=n\omega_B/(m\omega_A)\ge e^{-2\eta_{\max}}$ follows
\begin{equation}
m\le n\,\frac{\omega_B}{\omega_A}\,e^{2\eta_{\max}} .
\end{equation}
An area of $150$ \AA$^2$ permits $n\le20$, hence $m\le18$.

A direct enumeration of the fractions $K/d$ tests completeness on a smaller range, $n\le10$ and $\eta\le0.06$. It takes strains from a singular value decomposition and finds $m$ by counting coincidence points. It returns the same 36 matrices as the ring search.

\section{Principal strains from two metrics}

Put $S=AM$ and $P=BN$, so that $F=PS^{-1}$. Cyclic permutation under the trace gives
\begin{equation}
\mathrm{tr}(F^{T}F)=\mathrm{tr}(S^{-T}P^{T}PS^{-1})
=\mathrm{tr}\big[(S^{T}S)^{-1}P^{T}P\big].
\end{equation}
This requires only lengths and angles of the two cells. Since $s_1^2+s_2^2=\mathrm{tr}(F^TF)$ and $s_1s_2=|\det F|$,
\begin{equation}
(s_1\pm s_2)^2=\mathrm{tr}(F^{T}F)\pm2|\det F| .
\label{strain}
\end{equation}
The two square roots give $s_1$ and $s_2$ by half their sum and half their difference.

Area alone sets a lower limit on the strain. Because $\ln s_1+\ln s_2=\ln[n\omega_B/(m\omega_A)]$, and the larger of two magnitudes is at least half the magnitude of their sum,
\begin{equation}
\eta\ge\tfrac12\left|\ln\frac{n\omega_B}{m\omega_A}\right| .
\end{equation}
Equality holds when $s_1=s_2$. A good area ratio does not ensure a good match, since the shear may still be large: the rejected $60^\circ$ pairs above have the same area ratio as the accepted ones.

\section{Which matches are the same interface}

Let $Y$ be the metal half-crystal, $X$ the free monolayer, and $t$ a lateral shift. The interface is $Y\cup(FX+t)$. Let $h$ be an in-plane symmetry of the metal crystal written in lattice coordinates, with Cartesian form $R_h$, so that $R_hB=Bh$. Let $g$ and $R_g$ be the same for the monolayer. Origins are placed on symmetry axes. Apply $R_h$ to the whole interface and use $R_hY=Y$ and $X=R_g^{-1}X$:
\begin{equation}
R_h\big[Y\cup(FX+t)\big]=Y\cup\big(R_hFR_g^{-1}X+R_ht\big).
\end{equation}
The new deformation is $R_hBTA^{-1}R_g^{-1}=B\,(hTg^{-1})A^{-1}$. Therefore
\begin{equation}
T\sim hTg^{-1},\qquad t\to R_ht .
\label{equiv}
\end{equation}
The two structures differ by a rotation or reflection. Principal strains agree, and so do electronic energies, provided that no external field or magnetic order breaks the symmetry. In practice one forms all $hTg^{-1}$ and keeps the smallest in a fixed order as the label of the class.

The groups must be those of the crystals. In the monolayer the metal atom sits at $(0,0)$ and both chalcogens at $(\frac13,\frac23)$. The fcc(111) layers sit at $(0,0)$, $(\frac13,\frac23)$, $(\frac23,\frac13)$ in turn. Each crystal has three rotations and three mirrors, six operations in all, so a class has at most 36 members. A half turn is missing from both: it moves the chalcogens to the empty site, and it exchanges the second and third metal layers.

The bare lattices do have the half turn, and with it they identify $T$ with $-T$. Consider what happens to the twist $\theta$, the rotation part of $F$. Rotations in (\ref{equiv}) change $\theta$ by multiples of $120^\circ$, and a mirror on each side changes its sign, so $\theta$ can be folded into $0$ to $60^\circ$. The half turn gives $\theta+180^\circ$, which folds to $60^\circ-\theta$. A match can be equivalent to its half-turned partner only if $\theta=30^\circ$. The hand example has this twist, and its 12 matches form one class. No class of the opening search equals its half-turned partner, so the 10 classes form 5 pairs, and lattice symmetry would merge each pair.

The physical difference comes from the deeper metal layers, since a single triangular layer has the half turn. A model with one orbital per atom and Gaussian hopping shows this for a $1\times1$ cell, which is strained beyond our limits but small. With three metal layers, the spectrum at one symmetric registry was compared with those of the turned monolayer on a grid of 36 shifts. The largest level difference never fell below $1.3\times10^{-4}$ eV. With one metal layer, and the shift reversed along with the turn, the spectra agree to rounding. The first figure shows a difference at every shift tried; it does not estimate the difference in a real contact. Nor does it carry over to the larger cells of the search, where half-turned partners are still distinct structures but may differ by much less than the lateral shift changes either of them.

The class sizes explain the number 216. For $s_1=s_2$ and a twist that is no multiple of $60^\circ$, three of the 36 pairs $(h,g)$ leave $T$ unchanged, namely equal rotations on both sides, or opposite ones if $T$ includes a reflection. Such a class has $36/3=12$ members. Six classes of this kind appear in the table below and account for 72 matrices. The other four classes must supply $144=4\times36$, so each has the full 36 members and none has equal principal strains.

The shift $t$ needs scanning over a small region only. Metal lattice vectors leave $Y$ unchanged, and deformed monolayer vectors leave $FX$ unchanged. In metal coordinates the latter are $Tx$, and they take $m$ different values modulo integers, because $Tx$ is an integer vector precisely on a sublattice of index $m$. These translations confine the shift to a registry cell of area $\omega_B/m$. For the classes with 36 members all shifts in it are distinct. For those with 12, the three pairs $(h,g)$ that leave $T$ unchanged rotate $t$ by multiples of $120^\circ$, so a third of the cell is enough.

\section{Ranking area against strain}

A class is kept if no other class is at least as good in both area and $\eta$ and better in one. Ties stay, because they are different interfaces. Six classes survive:
\begin{center}
\begin{tabular}{rrrrl}
$n$ & $m$ & area (\AA$^2$) & $s_1-1=s_2-1$ & twists\\
9 & 7 & 64.65 & $+3.34\%$ & $19.1^\circ,\ 40.9^\circ$\\
16 & 13 & 114.93 & $+1.11\%$ & $13.9^\circ,\ 46.1^\circ$\\
19 & 16 & 136.48 & $-0.68\%$ & $23.4^\circ,\ 36.6^\circ$
\end{tabular}
\end{center}

Suppose that $\eta\le0.015$ is required. The smallest cell is then $n=16$, $m=13$, with area $114.9$ \AA$^2$ ($1.149$ nm$^2$). For the twist of $13.9^\circ$,
\begin{equation}
M=\begin{pmatrix}-1&3\\3&4\end{pmatrix},\quad
N=\begin{pmatrix}0&4\\4&4\end{pmatrix},\quad
T=\frac1{13}\begin{pmatrix}12&4\\-4&16\end{pmatrix}.
\end{equation}
Here $\det K=192+16=208$ and $\gcd(13,208)=13$, so (\ref{mn}) returns $m=13$ and $n=16$. The columns of $M$ have length $\sqrt{13}\,a_A$, those of $N$ length $4a_B$, and both pairs enclose $60^\circ$. The trace is $2.044643$ and the determinant $1.022321$. By (\ref{strain}) the difference $s_1-s_2$ vanishes to rounding, and $s_1=s_2=\sqrt{1.022321}=1.0111$. The registry cell measures $7.183/13=0.553$ \AA$^2$, of which a third needs scanning. With six metal layers the cell holds $6\cdot16+3\cdot13=135$ atoms.

\section{What the strain does to a Schottky barrier}

The electron barrier runs from the Fermi level to the conduction edge and the hole barrier from the valence edge to the Fermi level. Their sum is the gap, as long as the monolayer edges can still be identified. A false gap change is therefore a false change in the sum of the barriers. For a direct gap at the K valley the linear shift is $\mathrm{tr}(De)$, with $e$ the strain and $D$ a symmetric tensor. Threefold symmetry makes $D$ a multiple of the unit matrix, so the shift depends on $e_1+e_2$ alone. With a rough coefficient of $-5$ eV,
\begin{equation}
\Delta E_g=-5\times(0.0111+0.0111)=-0.11\ \text{eV}.
\end{equation}
This is about four times the thermal energy of $0.026$ eV at 300 K. How it divides between the two barriers is not fixed by this argument. The same linear estimate gives $-0.33$ eV for the 9:7 cell and $+0.07$ eV for the 19:16 cell. All three figures refer to the direct gap at K. In monolayer MoS$_2$ a tensile strain of about one per cent can already move the valence edge to $\Gamma$. The barrier sum then follows the smaller indirect gap, whose shift needs a band calculation of the strained monolayer. A strain of one per cent is thus small for geometry but not for barrier heights. Holding the monolayer at its free lattice constant removes this gap error and moves the strain into the metal, whose work function must then be checked.

For a two-dimensional Young modulus $C=8$ eV/\AA$^2$ and Poisson ratio $\nu=0.25$, both rough, equal strains $e$ store $Ce^2/(1-\nu)=0.0013$ eV/\AA$^2$, or $0.15$ eV per cell. A binding energy referred to the free monolayer contains this cost.

The ranking is also sensitive to its inputs. With the monolayer constant fixed, lowering the metal constant by 1\% reduces $\eta$ of the 16:13 cell from $0.011$ to $0.001$. Raising it by 1\% gives $0.021$, and the choice moves to 19:16. The search should therefore use lattice constants from the same electronic method as the later calculation. A thermal mismatch of about $0.2\%$ over 300 K, from a rough expansion difference of $7\times10^{-6}$ per K, matters less here.

Set beside a real MoS$_2$–gold contact, the lattice constants are typical, but the assumption of homogeneous strain is not met: free layers need not share a short period. The longest beat between their first reciprocal vectors comes from the nearest pair, of lengths $4\pi/(\sqrt3a_A)$ and $4\pi/(\sqrt3a_B)$, which gives the period
\begin{equation}
L=\frac{a_Aa_B}{\sqrt{a_A^2+a_B^2-2a_Aa_B\cos\theta}} .
\end{equation}
Here $\theta$ is the angle between the nearest reciprocal vectors, so a twist above $30^\circ$ must be replaced by its difference from $60^\circ$. Higher reciprocal vectors can give longer periods, which are left out here. At $13.9^\circ$ the length $L$ is $11.6$ \AA, close to the cell side of $11.5$ \AA. For aligned layers it is $a_Aa_B/|a_A-a_B|\approx33$ \AA, and the 16:13 cell cannot represent that modulation. If the contact has a known twist, it must be imposed as a further condition before the ranking. The forced strain moves the barrier sum by roughly the $0.11$ eV found above if both band edges stay at K. Defects, grain boundaries and surface reconstruction come on top and are not sized here; a periodic reconstruction can be treated by giving $B$ and the metal point group their reconstructed forms. The counts and strains used here can be read in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
lattice constants, metal and monolayer: 2.88 3.16 angstrom
free cell areas, metal and monolayer: 7.183 8.648 angstrom^2
limits: area 150 angstrom^2, n 20, eta 0.050
point group orders, metal and monolayer: 6 6
direct enumeration, n <= 10, eta <= 0.06: 36 matrices T
same range by reduced search: 36 T, 3 classes
sublattices of index 13: 14, representatives 4
vector pairs tried at that index: plain 76032, reduced 720
main search, distinct matrices T: 216
repeated larger cells rejected: 12
classes by crystal symmetry: 10
classes if bare lattice symmetry were used: 5
classes equal to their half-turned partner: 0
classes on the area-strain front: 6
front: n, m, area (angstrom^2), strains (%), twists (deg)
   9  7   64.65 +3.34 +3.34  19.1,40.9
  16 13  114.93 +1.11 +1.11  13.9,46.1
  19 16  136.48 -0.68 -0.68  23.4,36.6
chosen cell, eta <= 0.015: n 16, m 13, eta 0.01104
chosen T: d = 13, K = [[12, 4], [-4, 16]]
chosen M = [[-1, 3], [3, 4]], N = [[0, 4], [4, 4]]
trace F^T F = 2.044643, det F = 1.022321
chosen strains: +1.110 +1.110 %, twist 13.90 deg
chosen area: 114.93 angstrom^2 = 1.149 nm^2
registry cell area: 0.553 angstrom^2
atoms with six metal layers: 135
model spectra, equivalent cells, largest difference: 1.4e-14 eV
model 1x1 cell, half turn, three layers, least difference: 1.30e-04 eV
model 1x1 cell, half turn, one layer, difference: 3.1e-15 eV
rough gap coefficient per strain trace: -5.0 eV
gap change from imposed strain: -0.111 eV
thermal energy at 300 K: 0.0259 eV
rough 2D stiffness 8.0 eV/angstrom^2, Poisson ratio 0.25
elastic energy: 0.00131 eV/angstrom^2, 0.148 eV per cell
rough expansion difference: 7.0e-06 per K
thermal mismatch over 300 K: 0.21 %
moire period, unstrained at chosen twist: 11.64 angstrom
side of a hexagonal cell of chosen area: 11.52 angstrom
metal constant x 0.99: old cell eta 0.0010, new choice n 16, m 13
metal constant x 1.01: old cell eta 0.0210, new choice n 19, m 16
\end{verbatim}
